# Single-Mode Multiphonon Weights and Detailed Balance in Trap-Assisted Tunnelling: verification in Python

```python
"""
Result under test: thermal multiphonon weights of one displaced oscillator,
  W_p = exp(-S(2n+1)) ((n+1)/n)^(p/2) I_|p|(2 S sqrt(n(n+1))),
and detailed balance W_(-p) = exp(-p x) W_p, with
  S = Huang-Rhys factor, x = (phonon energy)/(kT), n = 1/(exp(x)-1),
  p = phonons added to the lattice when an electron is captured.
Consequence tested: release rate / capture rate = exp((E_T-mu)/kT) for a
trap exchanging electrons with one electrode (E_T = relaxed trap level).
Energies are in eV from the gate Fermi level mu = 0, lengths in nm.
The weights are computed from their definition by diagonalizing the
displaced oscillator, and compared with the closed formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.special import ive, expit
from scipy.stats import poisson

# Rough typical parameters: molybdenum gate on SiO2, stress-induced leakage
barrier = 3.7            # eV, gate Fermi level to oxide band edge
mass = 0.5               # tunnelling mass / free electron mass
field_MV_cm = 5.0
field = 0.1 * field_MV_cm  # V/nm
trap_x = 2.0             # nm from gate
trap_depth = 3.2         # eV below local oxide band edge, relaxed
oxide = 5.0              # nm
phonon = 0.06            # eV
S = 20.0
attempt = 1e13           # 1/s
temperature = 300.0      # K
hot = 400.0              # K
softening = 0.9          # filled-trap frequency / empty-trap frequency
second_phonon = 0.14     # eV, upper part of the oxide phonon spectrum
gap = 9.0                # eV, oxide band gap
eps_fast, eps_static = 2.1, 3.9
breakdown = 10.0         # MV/cm

k_eV = const.k / const.e
kT = k_eV * temperature
x = phonon / kT
n_bar = 1 / np.expm1(x)
trap_level = barrier - trap_depth - field * trap_x
# decay constant per sqrt(eV), in 1/nm
decay = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def closed_weight(p, coupling, reduced_energy):
    """Closed formula for W_p."""
    n = 1 / np.expm1(reduced_energy)
    z = 2 * coupling * np.sqrt(n * (n + 1))
    exponent = z - coupling * (2 * n + 1) + p * reduced_energy / 2
    return np.exp(exponent) * ive(np.abs(p), z)


def overlaps(ratio, shift, size=400, keep=130):
    """Squared overlaps [initial, final] and final levels above the lowest.

    Initial oscillator has unit frequency; the final one has frequency
    'ratio' and its minimum at 'shift' (initial oscillator lengths).
    """
    a = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
    q = (a + a.T) / np.sqrt(2)
    q2 = (q @ q)[:size, :size]
    q = q[:size, :size]
    h = np.diag(np.arange(size) + 0.5) + (ratio**2 - 1) / 2 * q2
    h += ratio**2 * (shift**2 / 2 * np.eye(size) - shift * q)
    levels, vectors = eigh(h)
    return vectors[:keep, :keep]**2, (levels - levels[0])[:keep]


def thermal(count, reduced_energy):
    return -np.expm1(-reduced_energy) * np.exp(
        -reduced_energy * np.arange(count))


def defined_weight(table, p, reduced_energy):
    """W_p from its definition: thermal sum of squared overlaps."""
    diagonal = np.diagonal(table, offset=p)
    start = max(0, -p)
    occupation = thermal(len(table), reduced_energy)
    return np.sum(occupation[start:start + len(diagonal)] * diagonal)


def transmission(energy, start, end):
    """WKB factor through the sloping barrier between two positions."""
    high = np.maximum(barrier - energy - field * start, 0)
    low = np.maximum(barrier - energy - field * end, 0)
    return np.exp(-4 * decay / (3 * field) * (high**1.5 - low**1.5))


def path_transmission(energy, end, image=False, two_band=False):
    """Same factor by a midpoint sum, with optional corrections."""
    steps = 200000
    pos = (np.arange(steps) + 0.5) * end / steps
    height = barrier - energy - field * pos
    if image:
        coulomb = const.e / (16 * np.pi * const.epsilon_0) * 1e9
        height = height - coulomb / (eps_fast * pos)
    height = np.maximum(height, 0)
    if two_band:
        height = height * (1 - height / gap)
    return np.exp(-2 * decay * np.sum(np.sqrt(height)) * end / steps)


def gate_rate(energy):
    return attempt * transmission(energy, 0.0, trap_x)


channels = np.arange(-60, 61)


def capture(level, kelvin):
    thermal_energy = k_eV * kelvin
    energy = level + channels * phonon
    w = closed_weight(channels, S, phonon / thermal_energy)
    return w * gate_rate(energy) * expit(-energy / thermal_energy)


def defined_capture(table, levels):
    start = np.arange(len(table))[:, None]
    energy = trap_level + phonon * (levels[None, :] - start)
    p_start = thermal(len(table), x)[:, None]
    return np.sum(p_start * table * gate_rate(energy) * expit(-energy / kT))


def defined_release(table, levels, ratio):
    """Start from the filled trap, whose phonon energy is ratio*phonon."""
    start = np.arange(len(table))[:, None]
    energy = trap_level + phonon * ratio * (start - levels[None, :])
    p_start = thermal(len(table), x * ratio)[:, None]
    return np.sum(p_start * table * gate_rate(energy) * expit(energy / kT))


# --- displacement operator identities, by matrix exponentials
dim = 80
lower = np.diag(np.sqrt(np.arange(1, dim)), 1).astype(complex)


def displace(beta):
    return expm(beta * lower.conj().T - np.conj(beta) * lower)


beta = 0.7 + 0.4j
average = np.sum(thermal(40, x) * np.diag(displace(beta))[:40])
assert abs(average - np.exp(-abs(beta)**2 * (n_bar + 0.5))) < 1e-10
alpha, angle = 0.8, 1.1
product = displace(-alpha) @ displace(alpha * np.exp(1j * angle))
single = np.exp(1j * alpha**2 * np.sin(angle)) * displace(
    alpha * (np.exp(1j * angle) - 1))
assert np.allclose(product[:20, :20], single[:20, :20], atol=1e-10)

# --- weights from the definition against the closed formulas
shift = np.sqrt(2 * S)
forward, forward_levels = overlaps(1.0, shift)
assert np.allclose(forward_levels, np.arange(len(forward)), atol=1e-8)
p_test = np.arange(-10, 46)
w_def = np.array([defined_weight(forward, p, x) for p in p_test])
assert np.allclose(w_def, closed_weight(p_test, S, x), rtol=1e-6, atol=0)
k = np.arange(0, 80)
w_poisson = np.array([np.sum(poisson.pmf(k + p, S * (n_bar + 1))
                             * poisson.pmf(k, S * n_bar)) for p in p_test])
assert np.allclose(w_def, w_poisson, rtol=1e-6, atol=0)
assert np.allclose(forward[0, :45], poisson.pmf(np.arange(45), S),
                   rtol=1e-6, atol=0)

# --- moments and generating function
p_all = np.arange(-40, 100)
w_all = np.array([defined_weight(forward, p, x) for p in p_all])
total = w_all.sum()
mean = np.sum(p_all * w_all)
variance = np.sum((p_all - mean)**2 * w_all)
assert abs(total - 1) < 1e-9
assert abs(mean - S) < 1e-7
assert abs(variance - S * (2 * n_bar + 1)) < 1e-6
for theta in (0.1, 0.3, 0.7):
    g_def = np.sum(w_all * np.exp(1j * theta * p_all))
    g_formula = np.exp(-S * (2 * n_bar + 1)
                       + S * (n_bar + 1) * np.exp(1j * theta)
                       + S * n_bar * np.exp(-1j * theta))
    assert abs(g_def - g_formula) < 1e-9

# --- detailed balance of the defined weights
for p in range(1, 11):
    quotient = defined_weight(forward, -p, x) / defined_weight(forward, p, x)
    assert abs(quotient * np.exp(p * x) - 1) < 1e-6

# --- rates; the reverse process is diagonalized in its own basis
assert np.isclose(path_transmission(0.0, trap_x),
                  transmission(0.0, 0.0, trap_x), rtol=1e-6)
reverse, reverse_levels = overlaps(1.0, -shift)
parts = capture(trap_level, temperature)
capture_rate = parts.sum()
energies = trap_level + channels * phonon
release_weights = closed_weight(-channels, S, x)
release_rate = np.sum(release_weights * gate_rate(energies)
                      * expit(energies / kT))
capture_def = defined_capture(forward, forward_levels)
release_def = defined_release(reverse, reverse_levels, 1.0)
assert np.isclose(capture_rate, capture_def, rtol=1e-6)
assert np.isclose(release_rate, release_def, rtol=1e-6, atol=0)
boltzmann = np.exp(trap_level / kT)
assert abs(release_def / capture_def / boltzmann - 1) < 1e-6

# --- unequal frequencies: reversibility holds, same-state balance fails
soft, soft_levels = overlaps(softening, shift)
back, back_levels = overlaps(1 / softening, -shift * np.sqrt(softening))
soft_capture = defined_capture(soft, soft_levels)
soft_release = defined_release(back, back_levels, softening)
z_ratio = np.expm1(-x * softening) / np.expm1(-x)
assert abs(soft_release / soft_capture / (boltzmann * z_ratio) - 1) < 1e-6
soft_balance = (defined_weight(soft, -5, x) / defined_weight(soft, 5, x)
                * np.exp(5 * x))
assert abs(soft_balance - 1) > 0.05

# --- second electrode, equal work function, Fermi level lowered by the bias
bias = field * oxide
anode_rate = np.sum(release_weights * attempt
                    * transmission(energies, trap_x, oxide)
                    * expit((energies + bias) / kT))
occupancy = capture_rate / (capture_rate + release_rate + anode_rate)

# --- size of neglected effects
S_half = S / 2
S_second = S * phonon / 2 / second_phonon
p1 = np.arange(-40, 61)[:, None]
p2 = np.arange(-15, 31)[None, :]
e_two = trap_level + p1 * phonon + p2 * second_phonon
two_mode = np.sum(closed_weight(p1, S_half, x)
                  * closed_weight(p2, S_second, second_phonon / kT)
                  * gate_rate(e_two) * expit(-e_two / kT))
t_fermi = transmission(0.0, 0.0, trap_x)
image_factor = path_transmission(0.0, trap_x, image=True) / t_fermi
band_factor = path_transmission(0.0, trap_x, two_band=True) / t_fermi
image_shift = const.e / (16 * np.pi * const.epsilon_0 * eps_static
                         * trap_x * 1e-9)
shifted = capture(trap_level - image_shift, temperature).sum()
width = const.hbar / const.e * attempt * t_fermi
hot_rate = capture(trap_level, hot).sum()
best = channels[np.argmax(parts)]
elastic = parts[channels == 0][0] / capture_rate

print(f"Barrier {barrier} eV, mass {mass} m0, field {field_MV_cm} MV/cm")
print(f"Trap position {trap_x} nm, depth {trap_depth} eV, oxide {oxide} nm")
print(f"Phonon energy {phonon} eV, S = {S:.0f}, attempt {attempt:.0e} 1/s")
print(f"Temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"x = {x:.4f}, mean phonon number n = {n_bar:.5f}")
print(f"Bessel argument = {2*S*np.sqrt(n_bar*(n_bar+1)):.4f}")
print(f"Relaxation energy = {S*phonon:.3f} eV")
print(f"Relaxed trap level from gate Fermi level = {trap_level:.3f} eV")
print(f"Vertical trap level = {trap_level+S*phonon:.3f} eV")
print(f"Sum of defined weights = {total:.9f}")
print(f"Mean p = {mean:.5f}, variance = {variance:.5f}")
print("p, W_p, W_-p, W_-p/W_p (definition), exp(-p x):")
for p in (1, 2, 5, 8, 10):
    up, down = defined_weight(forward, p, x), defined_weight(forward, -p, x)
    print(f"  {p:2d} {up:.5e} {down:.5e} {down/up:.5e} {np.exp(-p*x):.5e}")
print(f"W_0 = {closed_weight(0, S, x):.5e}")
print(f"W_20 = {closed_weight(20, S, x):.5e}")
print(f"WKB factor gate to trap at Fermi level = {t_fermi:.4e}")
print(f"Capture rate, closed formula = {capture_rate:.5e} 1/s")
print(f"Capture rate, definition = {capture_def:.5e} 1/s")
print(f"Release rate to gate, closed formula = {release_rate:.5e} 1/s")
print(f"Release rate to gate, definition = {release_def:.5e} 1/s")
print(f"Release/capture (definition) = {release_def/capture_def:.5e}")
print(f"exp((E_T-mu)/kT) = {boltzmann:.5e}")
print(f"Largest capture channel p = {best}, "
      f"energy {trap_level+best*phonon:.3f} eV, "
      f"share {parts.max()/capture_rate:.4f}")
print(f"Elastic (p=0) share of capture = {elastic:.3e}")
print(f"Capture rate at {hot:.0f} K = {hot_rate:.4e} 1/s, "
      f"ratio to 300 K = {hot_rate/capture_rate:.3f}")
print(f"Bias across oxide = {bias:.2f} V")
print(f"Exit rate to anode = {anode_rate:.4e} 1/s")
print(f"Steady trap occupancy under bias = {occupancy:.6f}")
print("Neglected effects:")
print(f"Mode softened to {softening}: capture x {soft_capture/capture_rate:.3f}")
print(f"  release/capture over Boltzmann = "
      f"{soft_release/soft_capture/boltzmann:.5f}, Z0/Z1 = {z_ratio:.5f}")
print(f"  (W_-5/W_5) exp(5x), same initial state = {soft_balance:.4f}")
print(f"Half of relaxation in {second_phonon} eV mode (S = {S_second:.3f}): "
      f"capture x {two_mode/capture_rate:.3f}")
print(f"Spin factor 2 as level shift kT ln2 = {kT*np.log(2):.4f} eV")
print(f"Image force of gate alone (eps {eps_fast}): WKB factor x {image_factor:.3f}")
print(f"Trap level shift by gate image alone (eps {eps_static}) = {image_shift:.4f} eV, "
      f"capture x {shifted/capture_rate:.3f}")
print(f"Two-band dispersion (gap {gap} eV): WKB factor x {band_factor:.2f}")
print(f"Tunnelling width of level = {width:.2e} eV")
print(f"Mean time to capture = {1/capture_rate:.3e} s")
print(f"Field / rough breakdown field ({breakdown:.0f} MV/cm) = "
      f"{field_MV_cm/breakdown:.2f}")
print("success")
```

Output:

```
Barrier 3.7 eV, mass 0.5 m0, field 5.0 MV/cm
Trap position 2.0 nm, depth 3.2 eV, oxide 5.0 nm
Phonon energy 0.06 eV, S = 20, attempt 1e+13 1/s
Temperature 300 K, kT = 0.02585 eV
x = 2.3209, mean phonon number n = 0.10887
Bessel argument = 13.8984
Relaxation energy = 1.200 eV
Relaxed trap level from gate Fermi level = -0.500 eV
Vertical trap level = 0.700 eV
Sum of defined weights = 1.000000000
Mean p = 20.00000, variance = 24.35499
p, W_p, W_-p, W_-p/W_p (definition), exp(-p x):
   1 9.54985e-06 9.37650e-07 9.81848e-02 9.81848e-02
   2 2.72518e-05 2.62714e-07 9.64026e-03 9.64026e-03
   5 4.08640e-04 3.72875e-09 9.12477e-06 9.12477e-06
   8 3.28227e-03 2.83484e-11 8.63684e-09 8.63684e-09
  10 9.55945e-03 7.95933e-13 8.32614e-11 8.32614e-11
W_0 = 3.10632e-06
W_20 = 8.07801e-02
WKB factor gate to trap at Fermi level = 5.6752e-12
Capture rate, closed formula = 3.18689e-01 1/s
Capture rate, definition = 3.18689e-01 1/s
Release rate to gate, closed formula = 1.26980e-09 1/s
Release rate to gate, definition = 1.26980e-09 1/s
Release/capture (definition) = 3.98446e-09
exp((E_T-mu)/kT) = 3.98446e-09
Largest capture channel p = 8, energy -0.020 eV, share 0.3688
Elastic (p=0) share of capture = 7.817e-05
Capture rate at 400 K = 6.1575e-01 1/s, ratio to 300 K = 1.932
Bias across oxide = 2.50 V
Exit rate to anode = 4.1745e-05 1/s
Steady trap occupancy under bias = 0.999869
Neglected effects:
Mode softened to 0.9: capture x 3.479
  release/capture over Boltzmann = 0.97156, Z0/Z1 = 0.97156
  (W_-5/W_5) exp(5x), same initial state = 0.7484
Half of relaxation in 0.14 eV mode (S = 4.286): capture x 2.400
Spin factor 2 as level shift kT ln2 = 0.0179 eV
Image force of gate alone (eps 2.1): WKB factor x 7.662
Trap level shift by gate image alone (eps 3.9) = 0.0462 eV, capture x 1.575
Two-band dispersion (gap 9.0 eV): WKB factor x 170.21
Tunnelling width of level = 3.74e-14 eV
Mean time to capture = 3.138e+00 s
Field / rough breakdown field (10 MV/cm) = 0.50
success
```
